A wrong attempt to beat the bottom-plate limit

The attempt below is wrong: it concludes that a larger flying capacitor lowers the minimum loss of a switched-capacitor converter.

Premises

The converter delivers current I at a ripple-free output voltage V, held fixed by the choice of input voltage Vin. Its flying capacitance C, built from identical cells and switched at frequency f, settles fully in each phase. In this slow-switching limit the output resistance is R = 1/(MCf), with M a topology constant.

In a two-to-one stage the capacitor voltage alternates between Vin − V and V, delivering charge C[(Vin − V) − V] twice per cycle. Hence V = Vin/2 − I/(4Cf), and M = 4.

The bottom-plate parasitic Cp is charged to V and discharged to ground once per cycle. The model takes the total loss to be I²R + Cp f V². Relative to the output power VI, this is

λ = I/(MCfV) + Cp f V/I,   (1)

and the efficiency is η = 1/(1 + λ). For positive a and b,

a/f + bf = 2√(ab) + (√(a/f) − √(bf))²,   (2)

so such a sum has its minimum 2√(ab) at f = √(a/b).

The wrong attempt

Line 1. A bank of capacitance C₀ has parasitic kC₀. Equations (1) and (2) give the minimum λ₀ = 2√(k/M) at f₀ = I/(VC₀√(Mk)).

Line 2. Enlarge the bank to C = nC₀, with n > 1, and insert Cp = kC₀ in (1).

Line 3. The minimum becomes λ₀/√n at f₀/√n. Wrong conclusion: enough capacitance makes the loss as small as desired.

The symptom

For whole n, the enlarged converter is n copies of the original in parallel, each delivering I/n. The whole has the same fractional loss as each copy. But λ₀ contains no load current, so no copy can fall below λ₀. Line 3 contradicts line 1.

The faulty line

Line 2 freezes the parasitic. Every added cell brings its own bottom plate, so Cp = nkC₀ = kC.

The mended derivation

With Cp = kC, equation (1) becomes

λ = I/(MCfV) + kCfV/I.   (3)

C and f enter through their product, and the two terms multiply to k/M. Equation (2) gives

λmin = 2√(k/M) at f = I/(VC√(Mk)).   (4)

Under the stated premises the limit is independent of C and I. Enlarging the bank n times lowers the optimum frequency to f₀/n and leaves the minimum loss unchanged. Lowering the limit takes a smaller k/M.

The size of the error

Take a model two-to-one deep-trench converter with assumed values k = 0.2 per cent and C₀ = 10 nF. It delivers 100 mA at 0.9 V, and the bank is enlarged by n = 4.

Original bank at its optimum, 124 MHz: λ = 4.47 %, η = 95.7 %.

Enlarged bank, wrong prediction at 62.1 MHz: λ = 2.24 %, η = 97.8 %.

Enlarged bank, equation (3) at that frequency: λ = 5.59 %, η = 94.7 %.

Enlarged bank at its true optimum, 31.1 MHz: λ = 4.47 %, η = 95.7 %.

The slip understates the minimum loss by a factor √n = 2.0 and overstates the peak efficiency by 2.1 percentage points. Clocked at f₀/√n, the enlarged converter has λ = (λ₀/2)(√n + 1/√n), which exceeds the original loss. It dissipates 5.03 mW against the promised 2.01 mW, a factor (n + 1)/2 = 2.5.